# Apparent activation energy of a Vogel-Fulcher mobility at two temperatures

## Problem

When an amorphous phase-change alloy is heated above its glass transition, it becomes an undercooled liquid in which crystals can grow. Well below the melting point, their pace is set mainly by how easily the atoms of the liquid rearrange. Let $M$ be this atomic mobility (not the mobility of electrons or holes), and let it follow the Vogel-Fulcher law

$$
M(T)=M_\infty\exp\left(-\frac{B}{T-T_0}\right),\qquad T>T_0,
$$

with constant $M_\infty$, $B=3132$ K and $T_0=320$ K. At $T_0$ the relaxation time, which is proportional to $1/M$, diverges; the mobility itself goes to zero there.

An experimenter measures $M$ in a narrow range around some temperature, plots $\ln M$ against $1/T$, and converts the slope into an activation energy. What energy is found around 450 K, and what energy around 600 K? Assume that the liquid is in internal equilibrium at each temperature, so that $M$ depends on $T$ alone and not on thermal history.

Energies are in eV and temperatures in K, with Boltzmann's constant $k=8.6173\times10^{-5}$ eV/K. The product $kB$ below means Boltzmann's constant times the parameter $B$:

$$
kB=8.6173\times10^{-5}\times3132\ \text{eV}=0.2699\ \text{eV}.
$$

## A tempting solution

An activated process obeys $M=M_\infty\exp(-W/kT)$, where $W$ is the barrier. Setting this exponent equal to the Vogel-Fulcher exponent gives

$$
\frac{W}{kT}=\frac{B}{T-T_0}
\quad\Longrightarrow\quad
W(T)=kB\,\frac{T}{T-T_0}.
$$

At 450 K the ratio $T/(T-T_0)$ is $450/130=3.4615$, and at 600 K it is $600/280=2.1429$. Therefore

$$
W(450\ \text{K})=0.934\ \text{eV},\qquad W(600\ \text{K})=0.578\ \text{eV},
$$

and these are offered as the two activation energies.

## Where it fails

The algebra is right, and $W$ does reproduce the value of $M$ at each temperature. The question, however, asks for the slope of a plot, and $W$ does not give it.

A comparison with the mobility itself shows the discrepancy. Between 450 K and 600 K the Vogel-Fulcher law gives

$$
\frac{M(600)}{M(450)}=\exp\left[3132\left(\frac1{130}-\frac1{280}\right)\right]=4.03\times10^{5}.
$$

If the activation energy lay between 0.578 and 0.934 eV over this interval, the gain could not exceed the one produced by a constant 0.934 eV:

$$
\exp\left[\frac{0.934}{8.6173\times10^{-5}}\left(\frac1{450}-\frac1{600}\right)\right]\approx e^{6.0}\approx4\times10^{2}.
$$

The true gain is about a thousand times larger, so the energies that govern the change of $M$ must be larger than $W$.

The fault lies in treating $W$ as a constant when the slope is taken. With $\ln M=\ln M_\infty-W/kT$, differentiation with respect to $1/T$ gives

$$
-k\frac{d\ln M}{d(1/T)}=\frac{d(W/T)}{d(1/T)}=W+\frac1T\,\frac{dW}{d(1/T)}.
$$

The second term vanishes for a fixed barrier. Here $W$ falls as $T$ rises, so it grows with $1/T$, and the second term is positive. The tempting solution has dropped it.

## The right solution

The apparent activation energy is defined as the local slope of the Arrhenius plot:

$$
E(T)\equiv-k\,\frac{d\ln M}{d(1/T)} .
$$

For a pure Arrhenius law with constant barrier this returns that barrier, which fixes the sign and the factor $k$. For any other law it is a property of the curve at one temperature.

To differentiate with respect to $T$ instead of $1/T$, note that $d(1/T)=-dT/T^2$, hence

$$
\frac{d}{d(1/T)}=-T^2\frac{d}{dT},
\qquad
E(T)=kT^2\,\frac{d\ln M}{dT}.
$$

The two minus signs have cancelled. From $\ln M=\ln M_\infty-B(T-T_0)^{-1}$,

$$
\frac{d\ln M}{dT}=-B\cdot(-1)(T-T_0)^{-2}=\frac{B}{(T-T_0)^2},
$$

and therefore

$$
\boxed{E(T)=kB\left(\frac{T}{T-T_0}\right)^2=\frac{kB}{(1-T_0/T)^2}}
$$

The ratio that entered $W$ once enters $E$ squared. With the numbers,

$$
E(450\ \text{K})=0.2699\times(3.4615)^2=0.2699\times11.982=3.23\ \text{eV},
$$

$$
E(600\ \text{K})=0.2699\times(2.1429)^2=0.2699\times4.592=1.24\ \text{eV}.
$$

The apparent activation energy thus drops by a factor of 2.6 over 150 K. Numerical differentiation of $\ln M$ with respect to $1/T$ at the two temperatures gives 3.234 eV and 1.239 eV, in agreement with the formula; the numerical output lists these values.

## What makes the energy drop

Differentiating $E=kB\,T^2(T-T_0)^{-2}$ by the product rule,

$$
\frac{dE}{dT}=kB\left[\frac{2T}{(T-T_0)^2}-\frac{2T^2}{(T-T_0)^3}\right]
=\frac{2kB\,T\,[(T-T_0)-T]}{(T-T_0)^3}
=-\frac{2kB\,T\,T_0}{(T-T_0)^3}.
$$

This is negative for every $T>T_0$ when $T_0>0$. The slope is $-35.4$ meV/K at 450 K but only $-4.7$ meV/K at 600 K, so most of the drop happens in the colder part of the interval. Around 450 K, a range of 10 K spans about 0.35 eV in the local $E$, so the centre temperature of a measurement must be known well. A straight line fitted over a range centred on 450 K cancels this spread to first order: the two-point formula derived below gives 3.24 eV for 445 K and 455 K.

Two limits show the role of $T_0$. If $T_0=0$, the law is an Arrhenius law with the constant energy $kB=0.27$ eV, and there is no drop. If $T_0$ is kept and $T\gg T_0$, then $E$ tends to the same 0.27 eV. At 600 K the liquid is far from that limit, since $T_0/T$ is still more than one half. In the opposite limit, $T\to T_0$, the formula diverges as $kB\,T_0^2/(T-T_0)^2$, but a real liquid falls out of equilibrium before it gets there.

## Why 3.23 eV is not a barrier height

The link between $E$ and $W$ follows from the expression that exposed the fault. Since $dW/d(1/T)=-T^2\,dW/dT$,

$$
E=W-T\frac{dW}{dT}.
$$

For the Vogel-Fulcher law,

$$
\frac{dW}{dT}=kB\,\frac{(T-T_0)-T}{(T-T_0)^2}=-\frac{kB\,T_0}{(T-T_0)^2},
$$

so that

$$
E=kB\,\frac{T(T-T_0)+T\,T_0}{(T-T_0)^2}=kB\,\frac{T^2}{(T-T_0)^2},
$$

as before. At 450 K, $W$ supplies 0.93 eV of the 3.23 eV, and the remaining 2.30 eV comes from the change of $W$ with temperature. This split takes $M_\infty$ as the attempt prefactor; a prefactor larger by a factor $c$ raises $W$ by $kT\ln c$ (0.27 eV at 450 K for $c=10^3$) and leaves $E$ unchanged. Warming the liquid helps the atoms twice: they have more thermal energy, and the effective barrier is lower. The Arrhenius slope counts both effects as one energy.

The price appears in the prefactor. Let the straight line tangent to the Arrhenius plot at temperature $T$ have prefactor $M_*$. The line must pass through the true value of $M$, so

$$
\ln\frac{M_*}{M_\infty}=-\frac{B}{T-T_0}+\frac{E}{kT}
=\frac{-B(T-T_0)+BT}{(T-T_0)^2}
=\frac{B\,T_0}{(T-T_0)^2}.
$$

At 450 K this is $3132\times320/130^2=59.3$, so $M_*$ exceeds $M_\infty$ by a factor of about $6\times10^{25}$. At 600 K the exponent is 12.8 and the factor about $4\times10^{5}$. If $M_\infty$ corresponds to an ordinary atomic vibration frequency, then $M_*$ at 450 K corresponds to no physical attempt frequency. A very large fitted prefactor beside a large fitted energy is what this law produces when it is forced into Arrhenius form.

## Using the energy over a wide range

Suppose the 450 K tangent is extended to 600 K. It predicts a mobility gain of

$$
\exp\left[\frac{E(450)}{k}\left(\frac1{450}-\frac1{600}\right)\right]=1.13\times10^{9},
$$

whereas the law itself gives $4.03\times10^{5}$. The extrapolation is too high by a factor of about 2800. The direction of the error follows from the shape of the plot: the slope of $\ln M$ against $1/T$ is $-E/k$, and it becomes steeper as $1/T$ grows. The curve is therefore concave and lies below each of its tangents.

A different energy results if only two measurements are made, at $T_1=450$ K and $T_2=600$ K, and a straight line is drawn through them. Its energy is

$$
E_{12}=k\,\frac{\ln M(T_2)-\ln M(T_1)}{1/T_1-1/T_2}.
$$

The numerator and the denominator are

$$
\ln\frac{M(T_2)}{M(T_1)}=\frac{B}{T_1-T_0}-\frac{B}{T_2-T_0}=\frac{B\,(T_2-T_1)}{(T_1-T_0)(T_2-T_0)},
\qquad
\frac1{T_1}-\frac1{T_2}=\frac{T_2-T_1}{T_1T_2}.
$$

The difference $T_2-T_1$ cancels, leaving

$$
E_{12}=kB\,\frac{T_1}{T_1-T_0}\,\frac{T_2}{T_2-T_0}=\sqrt{E(T_1)\,E(T_2)} .
$$

For this law the two-point energy is the geometric mean of the two local energies, here 2.00 eV. It reproduces both measured points but describes the local slope at neither of them.

## Going back from energies to parameters

Taking the square root of the main result gives

$$
\frac1{\sqrt{E}}=\frac{1}{\sqrt{kB}}\left(1-\frac{T_0}{T}\right).
$$

A plot of $1/\sqrt E$ against $1/T$ is therefore straight if the mobility follows the Vogel-Fulcher law. Two local energies suffice to find both parameters. With $r=\sqrt{E(T_1)/E(T_2)}$,

$$
r=\frac{T_1(T_2-T_0)}{T_2(T_1-T_0)}
\;\Longrightarrow\;
rT_1T_2-rT_2T_0=T_1T_2-T_1T_0
\;\Longrightarrow\;
T_0=\frac{T_1T_2(r-1)}{rT_2-T_1},
$$

and then $B=[E(T_1)/k](1-T_0/T_1)^2$. The rounded energies 3.23 and 1.24 eV return $T_0=319.8$ K and $B=3139$ K, close to the values that were put in. Larger errors are amplified: changes of 5% in opposite directions in the two energies move $T_0$ to 331 K or 307 K and $B$ to about 2740 K or 3600 K.

The colder energy depends strongly on $T_0$. At fixed $B$ and $T$, $\ln E=\text{const}-2\ln(T-T_0)$, so $\partial\ln E/\partial T_0=2/(T-T_0)$, which is 1.5% per kelvin at 450 K. Changing $T_0$ to 315 K or 325 K with $B$ fixed gives 3.00 eV or 3.50 eV. A shift of 1 K in $T_0$ moves $E$ by 0.05 eV and a shift of 5 K by about 0.25 eV, so the decimals of 3.23 eV hold only for the stated parameters. In a fit to measured mobilities, $B$ and $T_0$ vary together, so the uncertainty of $E$ must be found from their joint uncertainty and not from that of $T_0$ alone.

## What is measured instead of the mobility

The result refers to $M$ itself. Related quantities have somewhat different slopes.

**Diffusivity.** If $M$ is a drift velocity per unit force, the Einstein relation gives the diffusivity $D=kT\,M$. The extra factor $T$ adds $kT^2\,d\ln T/dT=kT$ to the energy. The values become 3.27 eV and 1.29 eV.

**Crystal growth velocity.** Atoms also leave the crystal, so the net velocity carries a driving factor:

$$
u\propto M\left(1-e^{-x}\right),\qquad x=\frac{g}{kT},\qquad g=H\left(1-\frac{T}{T_m}\right),
$$

where $H$ is the heat of fusion per atom and $T_m$ the melting temperature. Since $x=(H/k)(1/T-1/T_m)$, we have $dx/d(1/T)=H/k$, and the driving factor contributes

$$
-k\,\frac{e^{-x}}{1-e^{-x}}\,\frac{H}{k}=-\frac{H}{e^{x}-1}.
$$

With the rough values $H=0.13$ eV and $T_m=900$ K, the energies are 3.20 eV and 1.14 eV. This takes the attachment rate as proportional to $M$; if $M$ is a drift velocity per unit force, the rate follows $D=kT\,M$, and the energies become 3.24 eV and 1.19 eV. The linear form of $g$ neglects the difference in heat capacity between liquid and crystal. The correction is larger at 600 K because $x=g/kT$ is smaller there: $g$ falls towards the melting point and $kT$ rises, and the two changes contribute comparably.

**Growth inferred from viscosity.** In fragile liquids, crystal growth can vary more weakly with temperature than the inverse viscosity does. If $M$ was obtained from the viscosity and the kinetic part of growth follows $M^{0.7}$, an exponent chosen here as a rough value, then $\ln M$ and its slope are multiplied by 0.7. The energies of the kinetic part become 2.26 eV and 0.87 eV. Of these three changes, this is the largest.

The energy of a total crystallized fraction can also contain a contribution from nucleation, which is not treated here.

## When the liquid cannot keep up

Internal equilibrium was assumed at both temperatures. To see what this demands, let the viscosity be $\eta=\eta_\infty\exp[B/(T-T_0)]$, with the same $B$ and $T_0$, and let the relaxation time be $\tau=\eta/G$. Rough values are $\eta_\infty=10^{-4}$ Pa s and a shear modulus $G=10$ GPa. They give $\tau=2.9\times10^{-4}$ s at 450 K and $7.2\times10^{-10}$ s at 600 K.

During a temperature ramp of rate $q$, the relaxation time changes at the rate $q\,|d\tau/dT|$. The structure can follow if $\tau$ changes by much less than itself during one relaxation time, that is, if $q\,|d\tau/dT|\ll1$. Since $|d\tau/dT|=\tau B/(T-T_0)^2$, the condition is

$$
q\ll q_{\lim}=\frac{(T-T_0)^2}{B\,\tau}.
$$

The limit is $1.9\times10^{4}$ K/s at 450 K and $3.5\times10^{10}$ K/s at 600 K.

The criterion can be examined with a simple relaxation model for cooling. Let $T_f$ be the temperature whose equilibrium structure the liquid currently has, and let $dT_f/dt=(T-T_f)/\tau(T_f)$. For slow cooling $T_f$ trails $T$ by about $q\tau$. Integration from 560 K down to 450 K gives a lag of 0.05 K at one hundredth of the limiting rate, 2.5 K at the limiting rate, and 16 K at one hundred times that rate. In the last case the liquid reaches 450 K with a structure that belongs to about 466 K. The two larger lags depend on letting $\tau$ follow $T_f$ alone; with $\tau(T)$ in its place they are 3.3 K and 25 K.

## Comparison with a memory cell

The parameters are illustrative and are not a fit to a particular alloy. With the rough viscosity scale above, the viscosity reaches $10^{12}$ Pa s, taken here as the marker of the glass transition, at

$$
T_0+\frac{B}{\ln(10^{12}/10^{-4})}=405\ \text{K},
$$

so 450 K lies in the liquid range of this model. If the glass transition of a real alloy lies above 450 K, the 3.23 eV does not apply to it.

Memory operation breaks the equilibrium assumption at the colder temperature. A pulse that heats at roughly $10^{10}$ K/s exceeds the 450 K limit by a factor of about $5\times10^{5}$. It crosses one kelvin in $10^{-10}$ s, while a structure in equilibrium at 450 K needs about $3\times10^{-4}$ s to respond. A melt-quenched glass has a different structure and time: in the relaxation model above, after a quench from 900 K to 300 K at $10^{10}$ K/s, $\tau$ on reheating through 450 K is about $4\times10^{-7}$ s without a pause and about 40 s after one second at 300 K, both still far longer than $10^{-10}$ s. The material then passes 450 K with a frozen structure, and the value 3.23 eV does not describe its mobility. The Vogel-Fulcher law supplies no replacement value; a smaller energy is plausible, because the part that comes from structural change is suppressed, but this is a conjecture here. At 600 K the same ramp is at 0.29 of the limit. This is not much less than one, and the limit falls quickly below 600 K, so a heated liquid arrives there with a lag. In the relaxation model above, with $M\propto1/\tau(T_f)$ and equilibrium starts at 590, 580 and 560 K, the lag at 600 K is 6, 10 and 21 K and the local slope is 0.9, 1.25 and 1.7 eV. These figures depend on the model: with $\tau\propto\exp[B/(T(1-T_0/T_f))]$, which gives the same law in equilibrium, the lags are 6, 9 and 14 K and the slopes 1.1, 1.3 and 1.7 eV, and with $\tau(T)$ the lags are 6, 8 and 10 K. The value 1.24 eV applies to a liquid held in equilibrium at 600 K; if the mobility depends on the structure, it does not apply in general to the pulse. A structure with $T_f=450$ K does not catch up in this model: the ramp from 450 K to 600 K lasts $1.5\times10^{-8}$ s, far less than its relaxation time, and $T_f$ stays at 450 K. This outcome rests on letting $\tau$ follow $T_f$ alone; with $\tau(T)$ in its place the same ramp brings $T_f$ to about 584 K, so whether a real material catches up is not decided here. The 3.23 eV belongs to experiments that are slow enough for the liquid to equilibrate at 450 K and yet finish before it has crystallized completely.

## Table of computed values

```
B = 3132 K, T0 = 320 K
Boltzmann constant k = 8.617333e-05 eV/K
k*B (high-temperature limit of E) = 0.2699 eV
--- T = 450 K ---
T/(T-T0) = 3.4615, squared = 11.982
apparent energy E = 3.234 eV
slope dE/dT = -35.38 meV/K
effective barrier W = 0.934 eV
tangent prefactor / M_inf: exp(59.30) = 5.69e+25
E of diffusivity = 3.273 eV
E of growth with driving factor = 3.204 eV
E with decoupling exponent = 2.264 eV
viscosity = 2.91e+06 Pa s, tau = 2.91e-04 s
limiting ramp rate = 1.86e+04 K/s
pulse rate / limiting rate = 5.38e+05
--- T = 600 K ---
T/(T-T0) = 2.1429, squared = 4.592
apparent energy E = 1.239 eV
slope dE/dT = -4.72 meV/K
effective barrier W = 0.578 eV
tangent prefactor / M_inf: exp(12.78) = 3.56e+05
E of diffusivity = 1.291 eV
E of growth with driving factor = 1.140 eV
E with decoupling exponent = 0.868 eV
viscosity = 7.21e+00 Pa s, tau = 7.21e-10 s
limiting ramp rate = 3.47e+10 K/s
pulse rate / limiting rate = 2.88e-01
--- both temperatures together ---
ratio E(450 K)/E(600 K) = 2.609
true mobility gain 450 to 600 K = 4.030e+05
gain from 450 K tangent = 1.134e+09
overestimate by tangent = 2.814e+03
two-point Arrhenius energy = 2.002 eV
from rounded energies: B = 3139 K, T0 = 319.8 K
E(450 K) if T0 = 315 K: 2.999 eV
E(450 K) if T0 = 325 K: 3.498 eV
--- rough parameters of the neglected effects ---
heat of fusion = 0.13 eV/atom, melting = 900 K
decoupling exponent = 0.7
viscosity at infinite T = 1e-04 Pa s
shear modulus = 10 GPa
pulse rate = 1e+10 K/s
T at viscosity 1e+12 Pa s = 405.0 K
lag at 450 K, cooling at 0.01 x limit = 0.053 K
lag at 450 K, cooling at 1 x limit = 2.516 K
lag at 450 K, cooling at 100 x limit = 15.872 K
```
